# LO to TO Raman ratio of zincblende crystals and the Faust-Henry coefficient: verification in Python

```python
"""Raman LO/TO intensity ratio of a zincblende crystal.

Result under test (Stokes, scattered power, equal geometrical factor):
  R = (w_sL/w_sT)^4 (w_T/w_L) (n_L+1)/(n_T+1) [1 - (w_L^2-w_T^2)/(C w_T^2)]^2
  C = (dchi/du)_E Z / (mu w_T^2 (dchi/dE)_u)      Faust-Henry coefficient
w_T, w_L: TO and LO frequencies; w_sT, w_sL: scattered light frequencies;
n: Bose occupation; u: relative displacement of the two sublattices;
E: macroscopic field; Z: Born charge; mu: reduced mass; chi: optical
susceptibility (Gaussian atomic units in the microscopic test model).

Test model: ions u and electrons x in one cell, energy
  K u^2/2 + k x^2/2 + g u.x + alpha x1 x2 x3
  + beta (u1 x2 x3 + u2 x3 x1 + u3 x1 x2) - E.(Q u + q x)
Electrons relax at given u and E. All responses are finite differences.
"""
import numpy as np
from scipy.optimize import brentq
from scipy import constants as sc

# ---------- microscopic model, solved numerically ----------
VOLUME, K_ION, K_EL, G_MIX = 300.0, 0.24, 0.27, -0.2
Q_ION, Q_EL, ALPHA = 8.0, -8.0, 0.05
ZERO = np.zeros(3)
AXES = np.eye(3)
STEP_U, STEP_E = 1e-3, 1e-4


def offdiag(v):
    return np.array([[0, v[2], v[1]], [v[2], 0, v[0]], [v[1], v[0], 0]])


def electrons(u, field, beta):
    x = (Q_EL * field - G_MIX * u) / K_EL
    for _ in range(6):
        grad = (K_EL * x + G_MIX * u + 0.5 * ALPHA * offdiag(x) @ x
                + beta * offdiag(u) @ x - Q_EL * field)
        hess = K_EL * AXES + ALPHA * offdiag(x) + beta * offdiag(u)
        x = x - np.linalg.solve(hess, grad)
    return x


def polarization(u, field, beta):
    return (Q_ION * u + Q_EL * electrons(u, field, beta)) / VOLUME


def force(u, field, beta):
    x = electrons(u, field, beta)
    return Q_ION * field - K_ION * u - G_MIX * x - 0.5 * beta * offdiag(x) @ x


def chi(u, field, beta):
    cols = [(polarization(u, field + STEP_E * e, beta)
             - polarization(u, field - STEP_E * e, beta)) / (2 * STEP_E)
            for e in AXES]
    return np.array(cols).T


def lo_field(u, n, beta):
    """Depolarization field along n from D = 0, solved self-consistently."""
    def displacement(e):
        return e + 4 * np.pi * n @ polarization(u, e * n, beta)
    return brentq(displacement, -1e-2, 1e-2, xtol=1e-18, rtol=1e-14) * n


def lo_tensor(n, beta):
    up, um = STEP_U * n, -STEP_U * n
    return (chi(up, lo_field(up, n, beta), beta)
            - chi(um, lo_field(um, n, beta), beta)) / (2 * STEP_U)


def to_tensor(n, beta):
    return (chi(STEP_U * n, ZERO, beta)
            - chi(-STEP_U * n, ZERO, beta)) / (2 * STEP_U)


def close(x, y, tol):
    return abs(x - y) <= tol * max(abs(x), abs(y))


def analyse(beta):
    z = AXES[2]
    up, um = STEP_U * z, -STEP_U * z
    ep, em = STEP_E * z, -STEP_E * z
    k_to = -(force(up, ZERO, beta) - force(um, ZERO, beta))[2] / (2 * STEP_U)
    k_lo = -(force(up, lo_field(up, z, beta), beta)
             - force(um, lo_field(um, z, beta), beta))[2] / (2 * STEP_U)
    born = VOLUME * (polarization(up, ZERO, beta)
                     - polarization(um, ZERO, beta))[2] / (2 * STEP_U)
    a = to_tensor(z, beta)[0, 1]
    b = (chi(ZERO, ep, beta) - chi(ZERO, em, beta))[0, 1] / (2 * STEP_E)
    c_fh = a * born / (k_to * b)
    direct = lo_tensor(z, beta)[0, 1] / a
    formula = 1 - (k_lo / k_to - 1) / c_fh
    assert close(direct, formula, 1e-4)
    # longitudinal splitting and ratio of dielectric constants
    eps_inf = 1 + 4 * np.pi * chi(ZERO, ZERO, beta)[2, 2]

    def relaxed(field):
        s = brentq(lambda t: force(t * z, field, beta)[2], -0.1, 0.1,
                   xtol=1e-17, rtol=1e-14)
        return s * z
    rp, rm = relaxed(ep), relaxed(em)
    eps_0 = 1 + 4 * np.pi * (polarization(rp, ep, beta)
                             - polarization(rm, em, beta))[2] / (2 * STEP_E)
    assert close(k_lo - k_to, 4 * np.pi * born**2 / (VOLUME * eps_inf), 1e-4)
    assert close(k_lo / k_to, eps_0 / eps_inf, 1e-4)
    # electro-optic response with ions following the field
    total = (chi(rp, ep, beta) - chi(rm, em, beta))[0, 1] / (2 * STEP_E)
    assert close(total / b, 1 + c_fh, 1e-3)
    return c_fh, direct, formula, total / b, a


BETA_NEG, BETA_POS = -0.005, -0.09
model_neg = analyse(BETA_NEG)
model_pos = analyse(BETA_POS)
assert model_neg[0] < 0 < model_pos[0]
assert abs(model_neg[1]) > 1 > abs(model_pos[1])

# ---------- backscattering geometry from the same model ----------


def unit(*v):
    return np.array(v, float) / np.linalg.norm(v)


def geometry(n, e_in, e_out):
    """Geometrical factors of LO and of the two TO modes together."""
    a, bracket = model_neg[4], model_neg[1]
    t1 = e_in
    t2 = np.cross(n, t1)
    lo = (e_in @ lo_tensor(n, BETA_NEG) @ e_out / (a * bracket))**2
    to = sum((e_in @ to_tensor(t, BETA_NEG) @ e_out / a)**2 for t in (t1, t2))
    return lo, to


n111, p111 = unit(1, 1, 1), unit(1, -1, 0)
faces = [
    ("(001) crossed, cube axes", AXES[2], AXES[0], AXES[1], (1, 0)),
    ("(110) parallel, along [1-10]", unit(1, 1, 0), p111, p111, (0, 1)),
    ("(111) parallel", n111, p111, p111, (1 / 3, 2 / 3)),
    ("(111) crossed", n111, p111, np.cross(n111, p111), (0, 2 / 3)),
]
geo_rows = []
for label, n, e_in, e_out, expected in faces:
    found = geometry(n, e_in, e_out)
    assert np.allclose(found, expected, atol=1e-4)
    geo_rows.append((label, abs(found[0]), abs(found[1])))

# ---------- radiation law from the retarded potential ----------


def mean_b_squared(w, r=1e4, h=1e-3):
    """Far field of a unit oscillating dipole, speed of light = 1."""
    t = np.arange(64) * 2 * np.pi / (64 * w)

    def potential(dist):
        return -w * np.sin(w * (t - dist)) / dist
    return np.mean(((potential(r + h) - potential(r - h)) / (2 * h))**2)


power_law = np.log(mean_b_squared(1.1) / mean_b_squared(1.0)) / np.log(1.1)
assert abs(power_law - 4) < 1e-4

# ---------- worked example: GaAs, rough typical inputs ----------
NU_T, NU_L, C_FH = 8.0, 8.7, -0.5          # THz, THz, dimensionless
TEMP, LASER_NM = 300.0, 1064.0             # K, nm
EPS_INF, N_OPT, N_GROUP = 11.0, 3.5, 4.0   # infrared, laser, laser (group)
MASS, GAP_EV = 0.07, 1.4                   # electron masses, eV
nu_laser = sc.c / (LASER_NM * 1e-9) / 1e12


def bose(nu):
    return 1 / np.expm1(sc.h * nu * 1e12 / (sc.k * TEMP))


def strength(nu):
    return (nu_laser - nu)**4 * (bose(nu) + 1) / nu


def ratio(nu_l=NU_L, c_fh=C_FH, weight=1.0):
    bracket = 1 - (nu_l**2 / NU_T**2 - 1) / c_fh
    return weight * strength(nu_l) / strength(NU_T) * bracket**2


# Quantum amplitude: LO oscillator diagonalized in the TO number basis
def stokes_sum(stiffness, size=120, keep=60):
    low = np.diag(np.sqrt(np.arange(1, size)), 1)
    coord = (low + low.T) / np.sqrt(2)
    ham = np.diag(np.arange(size) + 0.5) + 0.5 * (stiffness - 1) * coord @ coord
    energy, vec = np.linalg.eigh(ham)
    elem = vec.T @ coord @ vec
    x = sc.h * NU_T * 1e12 / (sc.k * TEMP)
    p = np.exp(-x * (energy[:keep] - energy[0]))
    p /= p.sum()
    return sum(p[i] * elem[i + 1, i]**2 for i in range(keep))


quantum = stokes_sum((NU_L / NU_T)**2) / stokes_sum(1.0)
occ_factor = (bose(NU_L) + 1) / (bose(NU_T) + 1)
assert close(quantum, NU_T / NU_L * occ_factor, 1e-8)

split = (NU_L / NU_T)**2 - 1
x_field = -split / C_FH
light_factor = ((nu_laser - NU_L) / (nu_laser - NU_T))**4
prefactor = quantum * light_factor
parts = prefactor * np.array([1, 2 * x_field, x_field**2])
R = ratio()
assert close(parts.sum(), R, 1e-8)
root = np.sqrt(R / prefactor)
c_roots = (split / (1 - root), split / (1 + root))
assert all(close(ratio(c_fh=c), R, 1e-8) for c in c_roots)
assert close(c_roots[0], C_FH, 1e-8)
assert ratio(c_fh=split) < 1e-20

# ---------- neglected effects ----------


def coupled_ratio(density_cm3):
    """Upper LO-plasmon mode: plasma frequency, mode frequency, ratio."""
    wp2 = density_cm3 * 1e6 * sc.e**2 / (sc.epsilon_0 * EPS_INF * MASS * sc.m_e)
    nu_p = np.sqrt(wp2) / (2 * np.pi * 1e12)
    mix = nu_p * np.sqrt(NU_L**2 - NU_T**2)
    val, vec = np.linalg.eigh([[NU_L**2, mix], [mix, nu_p**2]])
    nu = np.sqrt(val[1])
    eps = 1 + (NU_L**2 - NU_T**2) / (NU_T**2 - nu**2) - nu_p**2 / nu**2
    assert abs(eps) < 1e-8
    return nu_p, nu, ratio(nu_l=nu, weight=vec[0, 1]**2)


doping = [(d,) + coupled_ratio(d) for d in (1e16, 1e17)]
q_back = 2 * N_OPT * 2 * np.pi / (LASER_NM * 1e-9)
v_thermal = np.sqrt(sc.k * TEMP / (MASS * sc.m_e))
cold_plasma = q_back * v_thermal / (2 * np.pi * NU_L * 1e12)


def lower_polariton(cq):
    """Lower root of (c q)^2 = eps(nu) nu^2, all in THz."""
    s = NU_L**2 + cq**2 / EPS_INF
    prod = cq**2 * NU_T**2 / EPS_INF
    return np.sqrt(2 * prod / (s + np.sqrt(s * s - 4 * prod)))


cq_back = q_back * sc.c / (2 * np.pi * 1e12)
nu_back = lower_polariton(cq_back)
field_to = (NU_T**2 - nu_back**2) / (NU_T**2 - NU_L**2)
field_wave = -EPS_INF * nu_back**2 / (cq_back**2 - EPS_INF * nu_back**2)
assert close(field_to, field_wave, 1e-6)
nu_forward = np.sqrt((N_GROUP**2 * NU_T**2 - EPS_INF * NU_L**2)
                     / (N_GROUP**2 - EPS_INF))
assert close(lower_polariton(N_GROUP * nu_forward), nu_forward, 1e-8)
reflect = ((N_OPT - 1) / (N_OPT + 1))**2
lo_excess = (1 + reflect)**2 / (1 + reflect**2)
ev_thz = sc.h * 1e12 / sc.e
detuning = GAP_EV - ev_thz * (nu_laser - NU_T)
detuning_change = ev_thz * (NU_L - NU_T) / detuning
to_cm = 1e12 / (100 * sc.c)

# ---------- output ----------
print("TEST MODEL (both signs of C)")
for name, m in (("C<0", model_neg), ("C>0", model_pos)):
    print(f"{name}: C = {m[0]:.4f}, ions-relaxed/clamped dchi/dE = {m[3]:.4f}")
    print(f"  LO/TO amplitude: direct {m[1]:.5f}, formula {m[2]:.5f}")
print(f"radiated power exponent = {power_law:.4f}")
print("GEOMETRY, backscattering: LO factor, TO factor")
for label, lo, to in geo_rows:
    print(f"{label}: {lo:.4f}, {to:.4f}")
print("GaAs EXAMPLE, rough inputs")
print(f"TO {NU_T:.1f} THz = {NU_T*to_cm:.0f} cm^-1")
print(f"LO {NU_L:.1f} THz = {NU_L*to_cm:.0f} cm^-1")
print(f"C = {C_FH:.1f}, T = {TEMP:.0f} K, laser {LASER_NM:.0f} nm")
print(f"laser frequency = {nu_laser:.2f} THz")
print(f"(w_L/w_T)^2 - 1 = {split:.4f}")
print(f"field/lattice amplitude x = {x_field:.4f}")
print(f"amplitude bracket 1+x = {1+x_field:.4f}, squared {(1+x_field)**2:.4f}")
print(f"Bose occupations TO, LO = {bose(NU_T):.4f}, {bose(NU_L):.4f}")
print(f"w_T/w_L = {NU_T/NU_L:.4f}, (n_L+1)/(n_T+1) = {occ_factor:.4f}")
print(f"light factor (power 4) = {light_factor:.4f}")
print(f"product of these three = {prefactor:.4f}")
print(f"R parts: lattice {parts[0]:.4f}, interference {parts[1]:.4f},"
      f" field {parts[2]:.4f}")
print(f"R = {R:.3f}; (111) parallel LO/TO = {R*geo_rows[2][1]/geo_rows[2][2]:.3f}")
print(f"R with C = {-C_FH:.1f}: {ratio(c_fh=-C_FH):.3f}")
print(f"two C values giving the same R = {c_roots[0]:.4f}, {c_roots[1]:.4f}")
print(f"1+C for these = {1+c_roots[0]:.4f}, {1+c_roots[1]:.4f}")
print(f"R for C = -0.4, -0.6: {ratio(c_fh=-0.4):.3f}, {ratio(c_fh=-0.6):.3f}")
print(f"R for LO = 8.6, 8.8 THz: {ratio(nu_l=8.6):.3f}, {ratio(nu_l=8.8):.3f}")
print("NEGLECTED EFFECTS, rough inputs")
print(f"eps_inf {EPS_INF:.0f}, index {N_OPT:.1f}, group index {N_GROUP:.1f},"
      f" mass {MASS:.2f} m_e, gap {GAP_EV:.1f} eV")
for d, nu_p, nu, r in doping:
    print(f"electrons {d:.0e} cm^-3: plasma {nu_p:.2f} THz,"
          f" upper mode {nu:.3f} THz, R = {r:.3f}")
print(f"q v_thermal / w_L = {cold_plasma:.3f}")
print(f"TO field / LO field per displacement, backscattering = {field_to:.2e}")
print(f"detuning from gap = {detuning:.3f} eV,"
      f" LO-TO relative change = {100*detuning_change:.2f} %")
print(f"back-face reflectance = {reflect:.3f}")
print(f"LO/TO enhancement, polished wafer, one round trip, collection within a few degrees of normal = {lo_excess:.3f}")
print(f"polariton in exact forward scattering = {nu_forward:.2f} THz")
print("no test failed")
```

Running it gives:

```
TEST MODEL (both signs of C)
C<0: C = -0.4883, ions-relaxed/clamped dchi/dE = 0.5117
  LO/TO amplitude: direct 1.36760, formula 1.36760
C>0: C = 0.8073, ions-relaxed/clamped dchi/dE = 1.8073
  LO/TO amplitude: direct 0.77764, formula 0.77764
radiated power exponent = 4.0000
GEOMETRY, backscattering: LO factor, TO factor
(001) crossed, cube axes: 1.0000, 0.0000
(110) parallel, along [1-10]: 0.0000, 1.0000
(111) parallel: 0.3333, 0.6667
(111) crossed: 0.0000, 0.6667
GaAs EXAMPLE, rough inputs
TO 8.0 THz = 267 cm^-1
LO 8.7 THz = 290 cm^-1
C = -0.5, T = 300 K, laser 1064 nm
laser frequency = 281.76 THz
(w_L/w_T)^2 - 1 = 0.1827
field/lattice amplitude x = 0.3653
amplitude bracket 1+x = 1.3653, squared 1.8641
Bose occupations TO, LO = 0.3852, 0.3309
w_T/w_L = 0.9195, (n_L+1)/(n_T+1) = 0.9608
light factor (power 4) = 0.9898
product of these three = 0.8745
R parts: lattice 0.8745, interference 0.6389, field 0.1167
R = 1.630; (111) parallel LO/TO = 0.815
R with C = 0.5: 0.352
two C values giving the same R = -0.5000, 0.0772
1+C for these = 0.5000, 1.0772
R for C = -0.4, -0.6: 1.855, 1.488
R for LO = 8.6, 8.8 THz: 1.531, 1.732
NEGLECTED EFFECTS, rough inputs
eps_inf 11, index 3.5, group index 4.0, mass 0.07 m_e, gap 1.4 eV
electrons 1e+16 cm^-3: plasma 1.02 THz, upper mode 8.709 THz, R = 1.636
electrons 1e+17 cm^-3: plasma 3.24 THz, upper mode 8.804 THz, R = 1.690
q v_thermal / w_L = 0.193
TO field / LO field per displacement, backscattering = -1.81e-04
detuning from gap = 0.268 eV, LO-TO relative change = 1.08 %
back-face reflectance = 0.309
LO/TO enhancement, polished wafer, one round trip, collection within a few degrees of normal = 1.564
polariton in exact forward scattering = 6.19 THz
no test failed
```
